# Local Lindblad baths can drive a false current at equilibrium: a numerical check

```python
"""
Result under test: two coupled levels, each with its own local Lindblad bath,
carry the steady particle current (from site 1 to site 2, hbar = 1)
    J = (f1 - f2) / (1/W + 1/G1 + 1/G2),
    W = 2 g^2 gam / (gam^2 + (e1-e2)^2),  gam = (G1+G2)/2,
even when both reservoirs have the same temperature and chemical potential.
e1, e2: level energies; g: tunnel coupling; G1, G2: bath rates times hbar;
f1, f2: Fermi functions of the reservoirs taken at e1 and e2.
All energies are in micro-eV; a rate of 1 micro-eV means 1 micro-eV / hbar.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e * 1e6                 # micro-eV per kelvin
HBAR = const.hbar / const.e * 1e6            # micro-eV second
PA = const.e / HBAR * 1e12                   # pA per micro-eV of rate


def fermi(energy, mu, kT):
    return expit(-(energy - mu) / kT)


def series_conductance(eps, g, gam):
    mean = 0.5 * (gam[0] + gam[1])
    W = 2 * g**2 * mean / (mean**2 + (eps[0] - eps[1])**2)
    return 1 / (1 / W + 1 / gam[0] + 1 / gam[1])


def local_formula(eps, g, gam, mu, kT):
    f = [fermi(eps[j], mu[j], kT[j]) for j in range(2)]
    return series_conductance(eps, g, gam) * (f[0] - f[1])


# ---- many-body Lindblad equation, solved from its definition -------------
lower = np.array([[0, 1], [0, 0]], complex)
C = [np.kron(lower, np.eye(2)), np.kron(np.diag([1, -1]), lower)]
NUMBER = sum(c.conj().T @ c for c in C)


def hamiltonian(eps, g):
    hop = C[0].conj().T @ C[1]
    return (eps[0] * C[0].conj().T @ C[0] + eps[1] * C[1].conj().T @ C[1]
            + g * (hop + hop.conj().T))


def dissipator(jumps, dim):
    one = np.eye(dim)
    D = np.zeros((dim**2, dim**2), complex)
    for rate, A in jumps:
        AA = A.conj().T @ A
        D += rate * (np.kron(A, A.conj()) - 0.5 * np.kron(AA, one)
                     - 0.5 * np.kron(one, AA.T))
    return D


def generator(H, baths):
    dim = len(H)
    one = np.eye(dim)
    parts = [dissipator(b, dim) for b in baths]
    return -1j * (np.kron(H, one) - np.kron(one, H.T)) + sum(parts), parts


def steady(H, baths):
    """Steady state and its rate of change due to each bath alone."""
    dim = len(H)
    L, parts = generator(H, baths)
    A = np.vstack([L, np.eye(dim).reshape(1, -1)])
    b = np.zeros(dim**2 + 1, complex)
    b[-1] = 1
    v = np.linalg.lstsq(A, b, rcond=None)[0]
    assert np.max(np.abs(L @ v)) < 1e-8
    return v.reshape(dim, dim), [(D @ v).reshape(dim, dim) for D in parts]


def flow(operator, change):
    return np.trace(operator @ change).real


def local_baths(eps, gam, mu, kT):
    out = []
    for j in range(2):
        f = fermi(eps[j], mu[j], kT[j])
        out.append([(gam[j] * f, C[j].conj().T), (gam[j] * (1 - f), C[j])])
    return out


def secular_baths(eps, g, gam, mu, kT):
    E, u = np.linalg.eigh(np.array([[eps[0], g], [g, eps[1]]]))
    out = [[], []]
    for j in range(2):
        for k in range(2):
            d = u[0, k] * C[0] + u[1, k] * C[1]
            r, f = gam[j] * u[j, k]**2, fermi(E[k], mu[j], kT[j])
            out[j] += [(r * f, d.conj().T), (r * (1 - f), d)]
    return out


def local_current(eps, g, gam, mu, kT):
    _, ch = steady(hamiltonian(eps, g), local_baths(eps, gam, mu, kT))
    return flow(NUMBER, ch[0])


def secular_current(eps, g, gam, mu, kT):
    _, ch = steady(hamiltonian(eps, g), secular_baths(eps, g, gam, mu, kT))
    return flow(NUMBER, ch[0])


# ---- energy-resolved transport with wide-band leads ----------------------
X, WX = np.polynomial.legendre.leggauss(24)


def transmission_integral(eps, g, gam, window):
    """Integral of T(E) * window(E) dE / (2 pi) on panels fitted to peaks."""
    peaks = np.linalg.eigvalsh(np.array([[eps[0], g], [g, eps[1]]]))
    steps = 0.25 * (gam[0] + gam[1]) * 2.0**np.arange(-2, 31)
    edges = [np.arange(-1500, 1501, 10.0)]
    for p in peaks:
        edges += [p - steps, np.array([p]), p + steps]
    edges = np.unique(np.concatenate(edges))
    half = 0.5 * np.diff(edges)[:, None]
    E = 0.5 * (edges[1:] + edges[:-1])[:, None] + half * X
    den = ((E - eps[0] + 0.5j * gam[0]) * (E - eps[1] + 0.5j * gam[1])
           - g**2)
    T = gam[0] * gam[1] * g**2 / np.abs(den)**2
    return np.sum(half * WX * T * window(E)) / (2 * np.pi)


def landauer(eps, g, gam, mu, kT):
    return transmission_integral(
        eps, g, gam,
        lambda E: fermi(E, mu[0], kT[0]) - fermi(E, mu[1], kT[1]))


# ---- example parameters (rough, GaAs double-dot regime) ------------------
eps, g, gam = (-20.0, 20.0), 10.0, (6.0, 4.0)
temperature = 0.2
kT1 = KB * temperature
kT = (kT1, kT1)
detuning = eps[1] - eps[0]
equal, bias = (0.0, 0.0), 20.0
forward, counter = (bias / 2, -bias / 2), (-bias / 2, bias / 2)

# Current formula against the many-body null vector, general parameters
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(8):
    e_r, m_r = rng.uniform(-30, 30, 2), rng.uniform(-20, 20, 2)
    g_r, G_r, k_r = rng.uniform(2, 15), rng.uniform(1, 9, 2), \
        rng.uniform(8, 40, 2)
    worst = max(worst, abs(local_current(e_r, g_r, G_r, m_r, k_r)
                           - local_formula(e_r, g_r, G_r, m_r, k_r)))
assert worst < 1e-8

# False current at equal reservoirs, with bond current and energy flow
H = hamiltonian(eps, g)
rho, change = steady(H, local_baths(eps, gam, equal, kT))
J0 = flow(NUMBER, change[0])
G12 = np.trace(C[1].conj().T @ C[0] @ rho)
n1, n2 = [np.trace(c.conj().T @ c @ rho).real for c in C]
assert J0 > 0.1
assert abs(2 * g * G12.imag - J0) < 1e-8
energy_flow = flow(H, change[0])
carried = (gam[1] * eps[0] + gam[0] * eps[1]) / sum(gam)
assert abs(energy_flow - carried * J0) < 1e-7
assert abs(local_current((5.0, 5.0), g, gam, equal, kT)) < 1e-8

# Gibbs state: stationary for secular jumps, not for local ones
for levels in (eps, (0.0, 0.0)):
    Hl = hamiltonian(levels, g)
    gibbs = expm(-Hl / kT1)
    gibbs = (gibbs / np.trace(gibbs)).reshape(-1)
    L_loc, _ = generator(Hl, local_baths(levels, gam, equal, kT))
    L_sec, _ = generator(Hl, secular_baths(levels, g, gam, equal, kT))
    assert np.linalg.norm(L_loc @ gibbs) > 1e-2
    assert np.linalg.norm(L_sec @ gibbs) < 1e-10
assert abs(secular_current(eps, g, gam, equal, kT)) < 1e-8

# Stopping bias, and heat of one temperature turned into work below it
stop = brentq(lambda v: local_current(eps, g, gam, (-v / 2, v / 2), kT),
              1.0, 100.0)
assert abs(stop - detuning) < 1e-5
_, ch = steady(H, local_baths(eps, gam, counter, kT))
J_up = flow(NUMBER, ch[0])
heat = sum(flow(H, ch[j]) - counter[j] * flow(NUMBER, ch[j])
           for j in range(2))
power = J_up * (counter[1] - counter[0])
assert J_up > 0 and heat > 0 and abs(heat - power) < 1e-7
assert landauer(eps, g, gam, counter, kT) < 0

# Local current = right transmission with frozen occupations
full_T = transmission_integral(eps, g, gam, np.ones_like)
assert abs(full_T * (fermi(eps[0], 0, kT1) - fermi(eps[1], 0, kT1))
           - J0) < 1e-7
wide = (500.0, -500.0)
J_wide_loc = local_current(eps, g, gam, wide, kT)
J_wide_lan = landauer(eps, g, gam, wide, kT)
assert abs(J_wide_loc / J_wide_lan - 1) < 1e-3

# Unitary evolution with explicit finite leads, dots initially empty
n_lead, half_band, t_end = 800, 600.0, 3.0
spacing = 2 * half_band / n_lead
lead = -half_band + (np.arange(n_lead) + 0.5) * spacing
h = np.diag(np.concatenate([eps, lead, lead]))
h[0, 1] = h[1, 0] = g
for j in range(2):
    s = slice(2 + j * n_lead, 2 + (j + 1) * n_lead)
    h[j, s] = h[s, j] = np.sqrt(gam[j] * spacing / (2 * np.pi))
Ek, V = eigh(h)
rows = (V[:2] * np.exp(-1j * Ek * t_end)) @ V.T


def finite_lead_current(mu):
    occ = np.concatenate([[0, 0], fermi(lead, mu[0], kT1),
                          fermi(lead, mu[1], kT1)])
    return 2 * g * np.sum(rows[0] * occ * rows[1].conj()).imag


J_fin0, J_fin = finite_lead_current(equal), finite_lead_current(forward)
J_lan = landauer(eps, g, gam, forward, kT)
assert abs(J_fin0) < 0.01 * J0
assert abs(J_fin / J_lan - 1) < 0.03         # finite band shifts levels

# Weak coupling does not cure the fault; nor does heating
ratios = []
for s in (1.0, 0.1, 0.01):
    Gs = (s * gam[0], s * gam[1])
    ratios.append(local_current(eps, s * g, Gs, equal, kT)
                  / landauer(eps, s * g, Gs, forward, kT))
d_f = [fermi(e, forward[0], kT1) - fermi(e, forward[1], kT1) for e in eps]
limit = ((fermi(eps[0], 0, kT1) - fermi(eps[1], 0, kT1)) * sum(gam)
         / (gam[1] * d_f[0] + gam[0] * d_f[1]))
assert abs(ratios[-1] / limit - 1) < 0.02
hot_T = 10 * temperature
hot = (KB * hot_T, KB * hot_T)
J_hot_lan = landauer(eps, g, gam, forward, hot)
hot_ratio = local_current(eps, g, gam, equal, hot) / J_hot_lan
assert abs(hot_ratio / (detuning / bias) - 1) < 0.03

# Collision model: fresh thermal modes, and the work of switching them
dt = 1e-4
hc = np.diag([eps[0], eps[1], eps[0], eps[1]]).astype(complex)
hc[0, 1] = hc[1, 0] = g
h_free = hc.copy()
for j in range(2):
    hc[j, 2 + j] = hc[2 + j, j] = np.sqrt(gam[j] / dt)
U = expm(-1j * hc * dt)
fresh = np.diag([fermi(e, 0, kT1) for e in eps])
A, B = U[:2, :2], U[:2, 2:]
Gs = np.linalg.solve(np.eye(4) - np.kron(A, A.conj()),
                     (B @ fresh @ B.conj().T).reshape(-1)).reshape(2, 2)
before = np.zeros((4, 4), complex)
before[:2, :2], before[2:, 2:] = Gs, fresh
after = U @ before @ U.conj().T
J_coll = (before[2, 2] - after[2, 2]).real / dt
work = np.trace(h_free @ (after - before)).real / dt
assert abs(J_coll / J0 - 1) < 0.01
assert abs(work / (detuning * J0) - 1) < 0.01

# Repairs: secular jumps and one common reference energy
J_loc = local_current(eps, g, gam, forward, kT)
J_sec = secular_current(eps, g, gam, forward, kT)
middle = 0.5 * sum(eps)


def common_current(temp):
    return series_conductance(eps, g, gam) * (
        fermi(middle, forward[0], temp) - fermi(middle, forward[1], temp))


J_com, J_com_hot = common_current(kT1), common_current(hot[0])
assert abs(J_com_hot / J_hot_lan - 1) < 0.03
narrow = (0.01 * gam[0], 0.01 * gam[1])
assert abs(secular_current(eps, g, narrow, forward, kT)
           / landauer(eps, g, narrow, forward, kT) - 1) < 0.02
g_weak = 0.5
J_sec_bad = secular_current((0.0, 0.0), g_weak, gam, wide, kT)
J_lan_bad = landauer((0.0, 0.0), g_weak, gam, wide, kT)
assert J_sec_bad > 10 * J_lan_bad

# Neglected effects: spin, strong Coulomb blockade, phonon relaxation
phonon_rate = 1e8                            # per second, rough input


def blockade_current(levels, phonon):
    """States: empty, 1up, 1down, 2up, 2down; at most one electron."""
    def op(a, b):
        M = np.zeros((5, 5), complex)
        M[a, b] = 1
        return M
    Hb = np.diag([0, levels[0], levels[0], levels[1], levels[1]])
    Hb = Hb.astype(complex)
    for s in (1, 2):
        Hb[s, s + 2] = Hb[s + 2, s] = g
    baths = []
    for j in range(2):
        f = fermi(levels[j], 0, kT1)
        baths.append([])
        for s in (1, 2):
            k = s + 2 * j
            baths[j] += [(gam[j] * f, op(k, 0)),
                         (gam[j] * (1 - f), op(0, k))]
    if phonon > 0:
        bose = 1 / np.expm1((levels[1] - levels[0]) / kT1)
        down = op(1, 3) + op(2, 4)
        baths.append([(phonon * (1 + bose), down),
                      (phonon * bose, down.conj().T)])
    _, chb = steady(Hb, baths)
    return flow(np.diag([0, 1, 1, 1, 1]), chb[0])


J_block = blockade_current(eps, 0.0)
J_phon = blockade_current(eps, HBAR * phonon_rate)
assert J_block > 0 and J_phon > 0
assert abs(blockade_current((0.0, 0.0), 0.0)) < 1e-8
charging, orbital = 200.0, 1000.0            # micro-eV, rough inputs

mean = 0.5 * sum(gam)
W = 2 * g**2 * mean / (mean**2 + detuning**2)
print(f"level energies e1, e2: {eps[0]:.0f}, {eps[1]:.0f} micro-eV")
print(f"tunnel coupling g: {g:.0f} micro-eV")
print(f"hbar*Gamma1, hbar*Gamma2: {gam[0]:.0f}, {gam[1]:.0f} micro-eV")
print(f"temperature: {temperature:.1f} K; kT: {kT1:.3f} micro-eV")
print(f"current per micro-eV of rate: {PA:.2f} pA")
print(f"bath occupations f1, f2: {fermi(eps[0], 0, kT1):.4f}, "
      f"{fermi(eps[1], 0, kT1):.4f}")
print(f"steady occupations n1, n2: {n1:.4f}, {n2:.4f}")
print(f"hbar*W: {W:.4f} micro-eV")
print(f"series conductance (hbar*rate): {full_T:.4f} micro-eV")
print(f"false hbar*J at equal T, mu: {J0:.4f} micro-eV")
print(f"false current at equal T, mu: {J0 * PA:.2f} pA")
print(f"energy carried per electron, equal mu: {carried:.2f} micro-eV")
print(f"false energy flow, equal mu: {energy_flow * PA:.1f} aW")
print(f"largest formula error, 8 random cases: {worst:.1e} micro-eV")
print(f"stopping bias mu2-mu1: {stop:.3f} micro-eV")
print(f"uphill current at mu2-mu1 = {bias:.0f} micro-eV: "
      f"{J_up * PA:.2f} pA")
print(f"power extracted there: {power * PA:.1f} aW")
print(f"net heat taken from leads there: {heat * PA:.1f} aW")
print(f"finite leads: {n_lead} levels each, half-band "
      f"{half_band:.0f} micro-eV")
print(f"finite leads, evolution time: {t_end * HBAR * 1e9:.2f} ns")
print(f"finite leads, equal mu: |current| = {abs(J_fin0) * PA:.4f} pA")
print(f"finite leads, mu1-mu2 = {bias:.0f} micro-eV: {J_fin * PA:.2f} pA")
print(f"Landauer, same bias: {J_lan * PA:.2f} pA")
print(f"local Lindblad, same bias: {J_loc * PA:.2f} pA")
print(f"secular Lindblad, same bias: {J_sec * PA:.2f} pA")
print(f"common-energy Lindblad, same bias: {J_com * PA:.2f} pA")
print(f"bias 1000 micro-eV, local: {J_wide_loc * PA:.2f} pA")
print(f"bias 1000 micro-eV, Landauer: {J_wide_lan * PA:.2f} pA")
for s, r in zip((1.0, 0.1, 0.01), ratios):
    print(f"false/true current, g and Gamma times {s:g}: {r:.3f}")
print(f"weak-coupling limit of that ratio: {limit:.3f}")
print(f"false/true current at {hot_T:.1f} K: {hot_ratio:.3f}")
print(f"common-energy at {hot_T:.1f} K, bias 20: {J_com_hot * PA:.3f} pA")
print(f"Landauer at {hot_T:.1f} K, bias 20: {J_hot_lan * PA:.3f} pA")
print(f"collision model current: {J_coll * PA:.2f} pA")
print(f"collision switching power: {work * PA:.1f} aW")
print(f"(e2-e1)*J: {detuning * J0 * PA:.1f} aW")
print(f"aligned levels, g = {g_weak} micro-eV, bias 1000 micro-eV:")
print(f"  secular: {J_sec_bad * PA:.2f} pA")
print(f"  Landauer: {J_lan_bad * PA:.2f} pA")
print(f"false current with spin and blockade: {J_block * PA:.2f} pA")
print(f"rough phonon rate (input): {phonon_rate:.0e} per s")
print(f"false current, blockade and phonons: {J_phon * PA:.2f} pA")
print(f"rough interdot charging (input): {charging:.0f} micro-eV")
print(f"  Boltzmann factor: {np.exp(-charging / kT1):.1e}")
print(f"rough orbital spacing (input): {orbital:.0f} micro-eV")
print(f"  Boltzmann factor: {np.exp(-orbital / kT1):.1e}")
print(f"broadening, mean hbar*Gamma/kT: {mean / kT1:.3f}")
print("done: every assertion held")
```

Printed output:

```
level energies e1, e2: -20, 20 micro-eV
tunnel coupling g: 10 micro-eV
hbar*Gamma1, hbar*Gamma2: 6, 4 micro-eV
temperature: 0.2 K; kT: 17.235 micro-eV
current per micro-eV of rate: 243.41 pA
bath occupations f1, f2: 0.7614, 0.2386
steady occupations n1, n2: 0.7187, 0.3026
hbar*W: 0.6154 micro-eV
series conductance (hbar*rate): 0.4898 micro-eV
false hbar*J at equal T, mu: 0.2561 micro-eV
false current at equal T, mu: 62.33 pA
energy carried per electron, equal mu: 4.00 micro-eV
false energy flow, equal mu: 249.3 aW
largest formula error, 8 random cases: 2.3e-15 micro-eV
stopping bias mu2-mu1: 40.000 micro-eV
uphill current at mu2-mu1 = 20 micro-eV: 33.65 pA
power extracted there: 673.0 aW
net heat taken from leads there: 673.0 aW
finite leads: 800 levels each, half-band 600 micro-eV
finite leads, evolution time: 1.97 ns
finite leads, equal mu: |current| = 0.0000 pA
finite leads, mu1-mu2 = 20 micro-eV: 24.11 pA
Landauer, same bias: 24.08 pA
local Lindblad, same bias: 83.64 pA
secular Lindblad, same bias: 23.58 pA
common-energy Lindblad, same bias: 33.65 pA
bias 1000 micro-eV, local: 119.22 pA
bias 1000 micro-eV, Landauer: 119.22 pA
false/true current, g and Gamma times 1: 2.589
false/true current, g and Gamma times 0.1: 2.488
false/true current, g and Gamma times 0.01: 2.493
weak-coupling limit of that ratio: 2.494
false/true current at 2.0 K: 2.007
common-energy at 2.0 K, bias 20: 3.458 pA
Landauer at 2.0 K, bias 20: 3.443 pA
collision model current: 62.35 pA
collision switching power: 2493.9 aW
(e2-e1)*J: 2493.3 aW
aligned levels, g = 0.5 micro-eV, bias 1000 micro-eV:
  secular: 584.19 pA
  Landauer: 23.37 pA
false current with spin and blockade: 40.25 pA
rough phonon rate (input): 1e+08 per s
false current, blockade and phonons: 39.89 pA
rough interdot charging (input): 200 micro-eV
  Boltzmann factor: 9.1e-06
rough orbital spacing (input): 1000 micro-eV
  Boltzmann factor: 6.3e-26
broadening, mean hbar*Gamma/kT: 0.290
done: every assertion held
```
